# Setting fraction of a lognormal antiferromagnetic grain population

## 1. Premises and conventions

**P1. Geometry.** The antiferromagnet is a film of thickness $d$, made of many columnar grains that do not interact with one another. A grain of diameter $D$ has interface area $A=\pi D^2/4$ and volume $V=Ad$. The film touches a uniformly magnetised ferromagnet of magnetisation $M$ and thickness $t_F$. All grains share one easy axis. The ferromagnet points along this axis, with direction $m=\pm1$.

**P2. Grain energy.** The Néel vector of a grain rotates as a unit. Its angle $\theta$ is measured from the easy direction that $m=+1$ favours. The energy is

$$E(\theta)=K(T)\,V\sin^2\theta-mJA\cos\theta . \tag{1}$$

The anisotropy density $K(T)>0$ and the interface coupling $J>0$ are the same for all grains, and $J$ is independent of temperature. At the temperatures used, $J<2Kd$.

**P3. Kinetics.** A grain occupies one of the minima of (1). It leaves over a barrier $\Delta E$ at the Néel–Arrhenius rate $\tau_0^{-1}\exp(-\Delta E/k_BT)$. The attempt time $\tau_0$ is the same for both minima, all volumes and all temperatures.

**P4. Sizes.** Counted by number, $\ln D$ is normally distributed with mean $\ln D_0$ and standard deviation $\sigma$. Thus $D_0$ is the number-median diameter. The sizes do not change during the protocol.

**P5. Protocol.** Initially both minima of each grain are equally probable.

- *Setting* (index $s$): the ferromagnet is held at $m=+1$ for a time $t_s$ at temperature $T_s$.
- *Test* (index $c$): starting from the set state, the ferromagnet is held for a time $t_c$ at temperature $T_c$. This is done at $m=+1$ in one run and at $m=-1$ in another.

Changes of temperature are instantaneous, and $t_s,t_c>\tau_0$.

**P6. Reading.** At the end of each test run the grains are taken as frozen in their minima. The *balance field* of the run is the applied field along the easy axis at which the states $m=+1$ and $m=-1$ have equal energy. The *bias field* $H_b$ is the mean of the balance fields of the two runs.

Units are SI and $\ln$ is the natural logarithm. The standard normal density and its integral are

$$\varphi(z)=\frac{e^{-z^2/2}}{\sqrt{2\pi}},\qquad \Phi(z)=\int_{-\infty}^{z}\varphi(z')\,dz'=\frac12\left[1+\operatorname{erf}\frac{z}{\sqrt2}\right].$$

## 2. Barriers of one grain

Define the reduced coupling

$$h=\frac{JA}{2KV}=\frac{J}{2Kd}.$$

It is independent of grain size, since $V=Ad$. By P2, $0<h<1$. For $m=+1$, Eq. (1) gives

$$\frac{E}{KV}=\sin^2\theta-2h\cos\theta,\qquad \frac{1}{KV}\frac{dE}{d\theta}=2\sin\theta\,(\cos\theta+h).$$

There are three stationary points in $0\le\theta\le\pi$:

| Point | $E/KV$ | $E''/KV$ | Kind |
|---|---|---|---|
| $\theta=0$ | $-2h$ | $2(1+h)$ | favoured minimum |
| $\theta=\pi$ | $+2h$ | $2(1-h)$ | unfavoured minimum |
| $\cos\theta=-h$ | $1+h^2$ | $-2(1-h^2)$ | maximum |

Subtract each minimum from the maximum. The barrier out of the unfavoured minimum is $KV(1-h)^2$, and the barrier out of the favoured one is $KV(1+h)^2$. Both are proportional to $V$. Define the *barrier density*

$$B(T)=K(T)\,[1-h(T)]^2 . \tag{2}$$

The lower barrier is then $BV$. The higher one exceeds it by $4hKV=2JA$.

For $m=-1$ the substitution $\theta\to\pi-\theta$ restores the same energy function. The minima exchange roles and the barriers keep their values.

## 3. Relaxation of one grain

By P3 the rates out of the unfavoured and the favoured minimum are

$$k_u=\frac{1}{\tau_0}e^{-BV/k_BT},\qquad k_f=r\,k_u,\qquad r=e^{-2aV},\qquad a=\frac{J}{d\,k_BT}. \tag{3}$$

Let the polarisation $p$ be the probability of $\theta=0$ minus that of $\theta=\pi$. The two probabilities are then $(1\pm p)/2$. For $m=+1$, gain minus loss gives

$$\frac{dp}{dt}=k_u(1-p)-k_f(1+p)=(k_u-k_f)-(k_u+k_f)\,p .$$

This linear equation has the relaxation rate and fixed point

$$\frac1\tau=k_u+k_f=\frac{1+r}{\tau_0}\,e^{-BV/k_BT},\qquad p_{\rm eq}=\frac{1-r}{1+r}=\tanh(aV). \tag{4}$$

For $m=-1$ the rate is the same and the fixed point is $-p_{\rm eq}$. For either direction, at constant temperature,

$$p(t)=p(0)\,e^{-t/\tau}+m\,p_{\rm eq}\left(1-e^{-t/\tau}\right). \tag{5}$$

The first term is the memory of the initial state and does not contain $m$. The second term is odd in $m$.

## 4. Setting, test and bias field

From here on, an index $i=s,c$ means that a quantity is evaluated for that stage: $B_s=B(T_s)$, $\tau_c=\tau(V,T_c)$, and so on.

**Setting.** Put $p(0)=0$ and $m=+1$ in (5):

$$p_{\rm set}=\tanh(a_sV)\left(1-e^{-t_s/\tau_s}\right).$$

**Test.** The change of temperature takes no time, so the test starts from $p_{\rm set}$. The runs with $m=\pm1$ end at

$$p_\pm=p_{\rm set}\,e^{-t_c/\tau_c}\pm\tanh(a_cV)\left(1-e^{-t_c/\tau_c}\right).$$

In the mean of the two runs the part that follows the ferromagnet cancels. What remains is the *retained polarisation*

$$P(V)=\frac{p_++p_-}{2}=\tanh(a_sV)\left(1-e^{-t_s/\tau_s}\right)e^{-t_c/\tau_c}. \tag{6}$$

Its three factors are the equilibrium polarisation at setting, the degree to which setting reaches it, and the degree to which it survives the test.

**Sum over grains.** By (1), a frozen grain $j$ has the mean energy $-mJA_jp_j$. Add the Zeeman energy of the ferromagnet in a field $H$ and divide by the total interface area:

$$\mathcal E(m)=-m\left[\mu_0Mt_FH+J\,\frac{\sum_jA_jp_j}{\sum_jA_j}\right].$$

Each grain enters with its area. All grains have the same height $d$, so area weights equal volume weights. Let $n(V)$ be the normalised number density of volumes and $\bar V$ its mean. For many grains the ratio of sums becomes the average

$$\langle p\rangle=\int_0^\infty w(V)\,p(V)\,dV,\qquad w(V)=\frac{V\,n(V)}{\bar V}. \tag{7}$$

The two states of the ferromagnet have equal energy when the bracket in $\mathcal E$ vanishes. The balance fields are therefore $H_\pm=-J\langle p_\pm\rangle/(\mu_0Mt_F)$. Their mean is

$$H_b=-\frac{J}{\mu_0Mt_F}\,f,\qquad f=\langle P\rangle . \tag{8}$$

This defines the *bias fraction* $f$. It is the bias field divided by the value it would have if each grain were fully set and stable. Since $0\le P\le1$, also $0\le f\le1$. The sign in (8) says that the bias field is opposite to the setting direction.

## 5. The volume-weighted distribution

From $V=\pi dD^2/4$ follows $\ln V=2\ln D+\text{const}$. By P4, $\ln V$ is then normal, with median volume and log-width

$$V_0=\frac{\pi}{4}\,d\,D_0^2,\qquad s=2\sigma .$$

With $y=\ln(V/V_0)$,

$$n(V)\,dV=\frac{1}{\sqrt{2\pi}\,s}\,e^{-y^2/2s^2}\,dy .$$

Multiply by $V=V_0e^y$ and complete the square:

$$y-\frac{y^2}{2s^2}=\frac{s^2}{2}-\frac{(y-s^2)^2}{2s^2}.$$

The shifted Gaussian integrates to one, so $\bar V=V_0e^{s^2/2}$. Dividing by $\bar V$ removes the constant factor and leaves

$$w(V)=\frac{1}{\sqrt{2\pi}\,sV}\exp\left[-\frac{\ln^2(V/V_m)}{2s^2}\right],\qquad V_m=V_0\,e^{s^2}. \tag{9}$$

Volume weighting thus gives a lognormal of the same width, with the median raised by the factor $e^{s^2}$.

Substitute $z=\ln(V/V_m)/s$, for which $w\,dV=\varphi(z)\,dz$. The share of the film volume in grains smaller than $V$ is

$$W(V)=\int_0^Vw(V')\,dV'=\Phi(z). \tag{10}$$

Differentiate twice, using $dz/dV=1/(sV)$ and $\varphi'=-z\varphi$:

$$V\,w(V)=\frac{\varphi(z)}{s},\qquad V^2\,w'(V)=-\left(1+\frac zs\right)\frac{\varphi(z)}{s}. \tag{11}$$

For $V\le0$ set $w=W=0$. The extended $W$ is smooth and has bounded derivatives, because the Gaussian in $\ln V$ falls faster than any power of $V$ at both ends.

## 6. From the retained polarisation to a volume window

### Threshold volumes

For each stage define $V_i$ by $k_ut_i=1$. Taking the logarithm of (3) gives

$$V_i=\frac{k_BT_i\,L_i}{B(T_i)},\qquad L_i=\ln\frac{t_i}{\tau_0},\qquad i=s,c. \tag{12}$$

We require $V_s>V_c$. With (12), $B_iV/k_BT_i=L_iV/V_i$, and (4) becomes

$$\frac{t_i}{\tau_i}=(1+r_i)\,e^{-x_i},\qquad x_i=L_i\left(\frac{V}{V_i}-1\right).$$

Define the survival function without the backward rate:

$$S_i(V)=\exp\left(-e^{-x_i}\right). \tag{13}$$

It increases with $V$ and passes through $1/e$ at $V_i$. Its rise has the volume scale $V_i/L_i$. For $L_i\to\infty$ at fixed $V_i$ it tends to $0$ below $V_i$ and to $1$ above.

Three steps now reduce (8) to a closed form. The error of each is derived with it.

### Step 1: remove the backward rate

Replace $P$ by $(1-S_s)S_c$, which amounts to setting $r_s=r_c=0$.

For the first factor of (6),

$$1-\tanh(a_sV)=\frac{2r_s}{1+r_s}\le2r_s .$$

For the other two factors write $\xi=e^{-x_i}$. Use $1-e^{-u}\le u$ and $\xi e^{-\xi}\le1/e$:

$$0\le e^{-\xi}-e^{-(1+r_i)\xi}=e^{-\xi}\left(1-e^{-r_i\xi}\right)\le\frac{r_i}{e}.$$

All factors lie in $[0,1]$. Replacing them one at a time therefore changes the product by at most the sum of the three changes. After averaging,

$$\bigl|f-\langle(1-S_s)S_c\rangle\bigr|\le\varepsilon_1,\qquad \varepsilon_1=\left(2+\frac1e\right)\langle r_s\rangle+\frac{\langle r_c\rangle}{e}. \tag{14}$$

Since $r=\exp(-2JA/k_BT)$, this bound is small when $JA\gg k_BT$ at both stages for the grains that carry the weight.

### Step 2: separate the two edges

Expand the product:

$$(1-S_s)S_c=S_c-S_s+S_s(1-S_c).$$

The last term is non-negative. To bound it, split the volume axis at $V_1=\sqrt{V_cV_s}$ and write $\rho=\sqrt{V_s/V_c}>1$.

- For $V\ge V_1$: $S_s\le1$ and $1-S_c\le e^{-x_c}\le e^{-L_c(\rho-1)}$.
- For $V\le V_1$: $1-S_c\le1$, and $e^{-\xi}\le1/\xi$ gives $S_s\le e^{x_s}\le e^{-L_s(1-1/\rho)}$.

The weight $w$ is normalised, so

$$0\le\langle S_s(1-S_c)\rangle\le\varepsilon_2,\qquad \varepsilon_2=\max\left\{e^{-L_c(\rho-1)},\;e^{-L_s(1-1/\rho)}\right\}. \tag{15}$$

Hence $f$ equals $\langle S_c\rangle-\langle S_s\rangle$ to within $\varepsilon_1+\varepsilon_2$.

### Step 3: sharpen each edge

The function $\exp(-e^{-x})$ is the integral from $-\infty$ to $x$ of the normalised density

$$g(x)=e^{-x}\exp\left(-e^{-x}\right).$$

Insert this integral in $\langle S_i\rangle$. The integrand is non-negative, so the order of integration may be exchanged. At fixed $x$ the volume runs upward from $V_i(1+x/L_i)$, and

$$\langle S_i\rangle=1-\int_{-\infty}^{\infty}g(x)\,W\!\left(V_i+\frac{V_i\,x}{L_i}\right)dx . \tag{16}$$

The moments of $g$ follow from the substitution $\xi=e^{-x}$ and Euler's integral for the gamma function:

$$\int_{-\infty}^\infty x^kg(x)\,dx=\int_0^\infty(-\ln\xi)^k\,e^{-\xi}\,d\xi=(-1)^k\,\Gamma^{(k)}(1).$$

The first moment is Euler's constant $\gamma$. The second is $\gamma^2+\pi^2/6$.

Expand $W$ in (16) about $V_i$ to second order. By Taylor's theorem the remainder is at most $\max|w''|\,V_i^3|x|^3/(6L_i^3)$, and $|x|^3g(x)$ is integrable. With (10) and (11),

$$\langle S_i\rangle=1-\Phi(z_i)-\Delta_i+O(L_i^{-3}),\qquad z_i=\frac{\ln(V_i/V_m)}{s},$$

$$\Delta_i=\frac{\varphi(z_i)}{s}\left[\frac{\gamma}{L_i}-\frac{\gamma^2+\pi^2/6}{2L_i^2}\left(1+\frac{z_i}{s}\right)\right]. \tag{17}$$

The order symbol refers to $L_i\to\infty$ at fixed $z_i$ and $s$. The first term of $\Delta_i$ is equivalent to moving the threshold from $V_i$ to $V_i(1+\gamma/L_i)$.

Integrate the Taylor bound with $g$. The magnitudes of the two remainders then add to at most

$$\varepsilon_3=\frac{\max|w''|}{6}\left(\frac{V_s^3}{L_s^3}+\frac{V_c^3}{L_c^3}\right)\int_{-\infty}^\infty|x|^3g(x)\,dx .$$

The maximum is taken over all volumes. Differentiating (11) once more gives the function needed for it:

$$V^3\,w''(V)=\frac{\varphi(z)}{s^3}\left[(z+s)(z+2s)-1\right].$$

## 7. Result

Subtract $\langle S_s\rangle$ from $\langle S_c\rangle$ and collect the three steps:

$$f=f_0+\Delta_s-\Delta_c+\eta,\qquad|\eta|\le\varepsilon_1+\varepsilon_2+\varepsilon_3 . \tag{18}$$

The leading term is $f_0=\Phi(z_s)-\Phi(z_c)$, that is

$$\boxed{\,f_0=\frac12\left\{\operatorname{erf}\left[\frac{\ln(V_s/V_m)}{\sqrt2\,s}\right]-\operatorname{erf}\left[\frac{\ln(V_c/V_m)}{\sqrt2\,s}\right]\right\}\,} \tag{19}$$

Here $V_i=k_BT_i\ln(t_i/\tau_0)/B(T_i)$. The median $V_m=V_0e^{s^2}$ is that of the *volume-weighted* distribution, and $s=2\sigma$ is the standard deviation of $\ln V$.

**Range of validity.** Equation (19) gives the bias fraction under P1–P6, with $V_s>V_c$, when $\varepsilon_1$, $\varepsilon_2$, $\varepsilon_3$ and $|\Delta_i|$ are small compared with $f_0$.

With sharp edges the population falls into three classes, whose shares add to one:

| Volumes | Behaviour | Share of the film | Retained polarisation |
|---|---|---|---|
| $V<V_c$ | follow the ferromagnet in the test | $\Phi(z_c)$ | $0$ |
| $V_c<V<V_s$ | set, and stable in the test | $f_0$ | $1$ |
| $V>V_s$ | keep their random initial state | $1-\Phi(z_s)$ | $0$ |

For $V_s\le V_c$ the middle class is empty, and the sharp-edge fraction is zero.

## 8. Consequences

**Weak coupling.** For $h\ll1$, Eq. (2) gives $B\to K$, and the thresholds become

$$V_i\simeq\frac{k_BT_i\ln(t_i/\tau_0)}{K(T_i)}. \tag{20}$$

This form is smaller than (12) by the factor $(1-h_i)^2$. At a threshold, $a_iV_i=2h_iL_i/(1-h_i)^2$. Weak coupling is therefore compatible with a small backward rate at that threshold when $1/(2L_i)\ll h_i\ll1$.

**Number fraction.** Counting grains in place of volume replaces $V_m$ by $V_0$, which raises each $z_i$ by $s$. The fraction of grains inside the window is

$$f_N=\Phi(z_s+s)-\Phi(z_c+s). \tag{21}$$

By (7) and (8), the bias field is set by $f_0$ and not by $f_N$.

**Best grain size.** Vary $D_0$ at fixed $d$, $s$ and protocol, so that $V_s$ and $V_c$ stay fixed. Then

$$\frac{\partial f_0}{\partial\ln V_m}=\frac{\varphi(z_c)-\varphi(z_s)}{s}.$$

Since $z_s>z_c$, the derivative is positive for $z_s+z_c>0$ and negative for $z_s+z_c<0$. The maximum lies at $z_s=-z_c$:

$$V_m^{\rm opt}=\sqrt{V_cV_s},\qquad f_0^{\max}=\operatorname{erf}\left[\frac{\ln(V_s/V_c)}{2\sqrt2\,s}\right]. \tag{22}$$

The corresponding number-median diameter is $D_0^{\rm opt}=D_0\,(V_m^{\rm opt}/V_m)^{1/2}$.

**Setting time and temperature.** Both enter (19) through $V_s$, with $\partial f_0/\partial\ln V_s=\varphi(z_s)/s$. Because $V_s\propto L_s$,

$$\frac{\partial f_0}{\partial\ln t_s}=\frac{\varphi(z_s)}{s\,L_s}. \tag{23}$$

For the temperature write $B=K-J/d+J^2/(4d^2K)$. At constant $J$ this gives $dB/dT=(1-h^2)\,dK/dT$. Divide by (2) and use $V_s\propto T_s/B_s$:

$$\frac{\partial f_0}{\partial T_s}=\frac{\varphi(z_s)}{s}\left[\frac1{T_s}-\frac{1+h_s}{1-h_s}\,\frac{d\ln K}{dT}\bigg|_{T_s}\right]. \tag{24}$$

If $K$ falls with temperature, both terms are positive, and hotter setting raises $f_0$.

## 9. Numerical illustration: a model of an ordered PtMn layer

The layer has grains of number-median diameter 12 nm. It is set at 580 K for 3600 s and tested at 350 K for 1000 s.

The anisotropy is assumed to follow $K(T)=K_0(1-T/T_N)$ below an ordering temperature $T_N$. This law and all values in the next table are assumed. The results belong to the model and are not data for PtMn.

| Assumed parameter | Value |
|---|---|
| Film thickness $d$ | 10 nm |
| Log-width of diameters $\sigma$ | 0.25 |
| Anisotropy scale $K_0$ | 4 × 10⁵ J/m³ |
| Ordering temperature $T_N$ | 1000 K |
| Interface coupling $J$ | 4 × 10⁻⁴ J/m² |
| Attempt time $\tau_0$ | 1 ns |
| Magnetisation $M$ | 10⁶ A/m |
| Ferromagnet thickness $t_F$ | 3 nm |

**Distribution.** The log-width of volumes is $s$ = 0.50. The number median is $V_0$ = 1131 nm³. By (9) the volume-weighted median is $V_m$ = 1452 nm³.

**Thresholds.** Equations (2), (12) and (17) give:

| Quantity | Setting | Test |
|---|---|---|
| $K$ (J/m³) | 1.68 × 10⁵ | 2.60 × 10⁵ |
| $h$ | 0.119 | 0.0769 |
| $B$ (J/m³) | 1.30 × 10⁵ | 2.22 × 10⁵ |
| $L_i$ | 28.9 | 27.6 |
| $V_i$ (nm³) | 1776 | 603 |
| Diameter $\sqrt{4V_i/\pi d}$ (nm) | 15.0 | 8.76 |
| $z_i$ | 0.402 | −1.76 |
| $\Phi(z_i)$ | 0.6563 | 0.0393 |
| $\Delta_i$ | 0.0131 | 0.0041 |

Both values of $h$ are below one and $V_s>V_c$, as required.

**Bias fraction.** Equation (19) gives $f_0$ = 0.617. With this fraction, (8) gives a bias field of magnitude $\mu_0|H_b|$ = 82.3 mT. A share 0.344 of the film is never set, and a share 0.039 follows the ferromagnet in the test. The unset grains are the larger loss.

**Check against the kinetics.** The bounds (14) and (15) are $\varepsilon_1$ = 0.0012 and $\varepsilon_2$ = 5.7 × 10⁻⁶. The remainder bound of Step 3 is $\varepsilon_3$ = 0.0010. Numerical integration of (6) with the weight (9) gives the last line of this table:

| Evaluation | Bias fraction |
|---|---|
| Sharp edges, $f_0$ | 0.6169 |
| With edge corrections, $f_0+\Delta_s-\Delta_c$ | 0.6260 |
| Full average $\langle P\rangle$ | 0.6258 |

The closed form (19) lies within 2 percent of the full average.

**Choice of weight and barrier.** The number fraction (21) is $f_N$ = 0.712, which overstates the bias fraction here. The weak-coupling thresholds (20) inserted in (19) give 0.439, which understates it. Each of these deviations from $f_0$ is larger than the net edge correction.

**Raising the fraction.** By (23), the local slope with setting time is 0.059 per decade. By (24), the slope with setting temperature is 0.0035 per kelvin. Their ratio is 17 K per decade. With the protocol unchanged, (22) places the best number-median diameter at 10.1 nm, below the given 12 nm, where the fraction reaches $f_0^{\max}$ = 0.720.